# Lorenz Number of Nondegenerate Electrons Scattered by Acoustic Phonons: a numerical check

```python
"""Lorenz number of nondegenerate electrons limited by acoustic phonons.
Result under test: L = kappa/(sigma*T) = 2*(kB/e)^2, kappa at zero current.
Symbols: x = E/(kB*T), eta = mu/(kB*T), both from the band edge; tau is the
momentum relaxation time; D the acoustic deformation potential; c_l the
longitudinal elastic constant; v_s the sound speed; g the density of states
per spin and valley. Reduced Lorenz numbers are in units of (kB/e)^2.
The model parameters are round and only roughly those of pure n-type Ge.
"""
import numpy as np
from scipy.constants import k as kB, e, hbar, m_e, epsilon_0, pi
from scipy.optimize import brentq
from scipy.special import gamma


def gauss(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (high - low)
    return low + half * (nodes + 1), half * weights


# Model parameters (SI)
T = 50.0
mass = 0.2 * m_e
valleys = 4
D = 10 * e
c_l = 150e9
density_mass = 5300.0
v_s = np.sqrt(c_l / density_mass)
n = 1e19
permittivity = 16 * epsilon_0
optical_energy = 0.037 * e
optical_coupling = 5e10 * e
alpha = 0.3 / e
gap = 0.7 * e
donor_depth = 0.010 * e
lattice_kappa = 500.0
unit_L = (kB / e) ** 2

# Energy quadrature in u = sqrt(x), which removes square-root endpoints
u, wu = gauss(0.0, 7.0, 400)
x = u**2
wx = 2 * u * wu


def reduced_lorenz(transport):
    """Zero-current Lorenz number for a given transport function of x."""
    w = wx * transport * np.exp(-x)
    m0, m1, m2 = (np.sum(w * x**j) for j in range(3))
    return m2 / m0 - (m1 / m0) ** 2


def dos(E):
    return mass**1.5 * np.sqrt(2 * E) / (2 * pi**2 * hbar**3)


def band_density(temp):
    return 2 * valleys * (mass * kB * temp / (2 * pi * hbar**2)) ** 1.5


def momentum_rate(E, coupling):
    """Elastic golden-rule rate, integrated over momentum transfer q."""
    E = np.atleast_1d(E)
    t, wt = gauss(0.0, 1.0, 200)
    wave = np.sqrt(2 * mass * E) / hbar
    q = 2 * wave[:, None] * t**2
    angular = 8 * np.sum(wt * t**7 * coupling(q), axis=1)
    return 2 * pi / hbar * dos(E) * angular


# Acoustic scattering: equipartition against true Bose occupation
def classical_phonons(q):
    return D**2 * kB * T / c_l * np.ones_like(q)


def bose_phonons(q):
    energy = hbar * v_s * q
    return D**2 * energy / (2 * c_l) / np.tanh(energy / (2 * kB * T))


E = x * kB * T
rate_ac = momentum_rate(E, classical_phonons)
tau = 1 / rate_ac
path = np.sqrt(2 * E / mass) * tau
path_formula = pi * hbar**4 * c_l / (mass**2 * D**2 * kB * T)
assert np.allclose(path, path_formula, rtol=1e-8)
E2 = 2 * kB * T
bose_excess = (momentum_rate(E2, bose_phonons)
               / momentum_rate(E2, classical_phonons))[0] - 1
assert 0 < bose_excess < 0.02

# Heat flow at fixed density, with the field found from zero current
def occupation(temp):
    return n / band_density(temp) * np.exp(-E / (kB * temp))


dE = wx * kB * T
f = occupation(T)
assert abs(np.sum(dE * 2 * valleys * dos(E) * f) / n - 1) < 1e-8
dT = 1e-4 * T
f_T = (occupation(T + dT) - occupation(T - dT)) / (2 * dT)
f_E = -f / (kB * T)
flow = dE * 2 * valleys * dos(E) * (2 * E / (3 * mass)) * tau
force = -np.sum(flow * f_T) / np.sum(flow * f_E)
kappa = np.sum(flow * E * (f_T + force * f_E))
sigma = -e**2 * np.sum(flow * f_E)
L_direct = kappa / (sigma * T)
assert abs(L_direct / (2 * unit_L) - 1) < 1e-6
mobility = sigma / (n * e)
mobility_formula = (2 * np.sqrt(2 * pi) * e * hbar**4 * c_l
                    / (3 * mass**2.5 * (kB * T) ** 1.5 * D**2))
assert abs(mobility / mobility_formula - 1) < 1e-7


def chemical_potential(temp):
    return kB * temp * np.log(n / band_density(temp))


eta = chemical_potential(T) / (kB * T)
mu_slope = (chemical_potential(T + dT) - chemical_potential(T - dT)) / (2 * dT)
seebeck = (mu_slope - force) / e
assert abs(seebeck / (-(kB / e) * (2 - eta)) - 1) < 1e-6

# Moments, other scattering exponents, and the coefficient at zero field
w = wx * x * np.exp(-x)
mean_x = np.sum(w * x) / np.sum(w)
mean_x2 = np.sum(w * x**2) / np.sum(w)
assert abs(mean_x - 2) < 1e-8 and abs(mean_x2 - 6) < 1e-8
power_L = {r: reduced_lorenz(x ** (r + 1.5)) for r in (-0.5, 0.0, 1.5)}
for r, value in power_L.items():
    assert abs(value - (r + 2.5)) < 1e-7
zero_field = np.sum(w * (x - eta) ** 2) / np.sum(w)
assert abs(zero_field - (2 + (2 - eta) ** 2)) < 1e-6

# Ellipsoidal band: direct integration over wave vector, tau = E^(-1/2)
m_long, m_trans = 1.6, 0.08
c, wc = gauss(0.0, 1.0, 100)
kk, wk = gauss(0.0, 9.0, 500)
C, K = np.meshgrid(c, kk)
energy = K**2 * (C**2 / m_long + (1 - C**2) / m_trans)
base = np.outer(wk, wc) * K**2 * np.exp(-energy) / np.sqrt(energy)
ellipsoid_L, ellipsoid_sigma = [], []
for v2 in ((K * C / m_long) ** 2, K**2 * (1 - C**2) / (2 * m_trans**2)):
    m0, m1, m2 = (np.sum(base * v2 * energy**j) for j in range(3))
    ellipsoid_L.append(m2 / m0 - (m1 / m0) ** 2)
    ellipsoid_sigma.append(m0)
assert max(abs(v - 2) for v in ellipsoid_L) < 1e-5
sigma_ratio = ellipsoid_sigma[1] / ellipsoid_sigma[0]
assert abs(sigma_ratio / (m_long / m_trans) - 1) < 1e-5


# Full inelastic collision operator, without any relaxation time
def inelastic_lorenz(s, size=6):
    """Wave numbers in thermal units; phonon energy is s*q in units kB*T.
    Trial deviations are the unit vector along k times powers of k."""
    k_sound = s / 2
    P = np.zeros((size, size))
    t, wt = gauss(0.0, 1.0, 60)
    for low, high, count in ((0.0, k_sound, 60), (k_sound, 7.0, 300)):
        k1, w1 = gauss(low, high, count)
        k1, w1 = k1[:, None], w1[:, None]
        q_low = np.maximum(0.0, 2 * (k_sound - k1))
        span = 2 * (k1 + k_sound) - q_low
        q = q_low + span * t
        k2 = np.sqrt(k1**2 + s * q)
        cosine = (k1**2 + k2**2 - q**2) / (2 * k1 * k2)
        weight = (w1 * k1 * np.exp(-k1**2) * span * wt
                  * q**2 * s / np.expm1(s * q))
        for a in range(size):
            for b in range(size):
                change = (k1 ** (a + b) + k2 ** (a + b)
                          - cosine * (k1**a * k2**b + k1**b * k2**a))
                P[a, b] += np.sum(weight * change)
    J = np.array([[gamma(2 + a / 2 + j) for j in range(2)]
                  for a in range(size)])
    response = J.T @ np.linalg.solve(P, J)
    return (response[1, 1] / response[0, 0]
            - (response[0, 1] / response[0, 0]) ** 2)


s = hbar * v_s * (np.sqrt(2 * mass * kB * T) / hbar) / (kB * T)
L_inelastic = inelastic_lorenz(s)
L_near_elastic = inelastic_lorenz(0.01)
assert abs(L_near_elastic - 2) < 2e-3
assert abs(L_inelastic - inelastic_lorenz(s, 8)) < 5e-3
assert abs(inelastic_lorenz(s / 2) - 2) < abs(L_inelastic - 2)


# Fermi statistics
def fermi(eta_value):
    """Reduced Lorenz number and density over band density."""
    y, wy = gauss(0.0, max(eta_value, 0.0) + 40, 500)
    w_f = wy / (4 * np.cosh((y - eta_value) / 2) ** 2)
    z = y - eta_value
    m0, m1, m2 = (np.sum(w_f * y * z**j) for j in range(3))
    filling = 4 / (3 * np.sqrt(pi)) * np.sum(w_f * y**1.5)
    return m2 / m0 - (m1 / m0) ** 2, filling


assert abs((fermi(-5.0)[0] - 2) / np.exp(-5.0) / 0.25 - 1) < 0.03
L_degenerate = fermi(60.0)[0]
assert abs(L_degenerate - pi**2 / 3) < 5e-3
degeneracy_shift = fermi(eta)[0] / 2 - 1
eta_one = brentq(lambda h: fermi(h)[0] - 2.02, -6, 2)
n_one = band_density(T) * fermi(eta_one)[1]


# Nonpolar optical phonons: isotropic, so the out-rate relaxes momentum
def optical_lorenz(temp):
    En = x * kB * temp
    acoustic = 2 * pi / hbar * D**2 * kB * temp / c_l * dos(En)
    number = 1 / np.expm1(optical_energy / (kB * temp))
    optical = (pi * optical_coupling**2 * hbar
               / (density_mass * optical_energy)
               * (number * dos(En + optical_energy)
                  + (number + 1) * dos(np.maximum(En - optical_energy, 0))))
    return reduced_lorenz(x / (1 + optical / acoustic))


optical_L = {temp: optical_lorenz(temp) for temp in (50, 100, 300)}

# Ionized impurities: screened Coulomb potential, Born approximation
screen2 = e**2 * n / (permittivity * kB * T)


def impurities(q):
    return n * (e**2 / (permittivity * (q**2 + screen2))) ** 2


rate_imp = momentum_rate(E, impurities)
impurity_L = reduced_lorenz(x / (1 + rate_imp / rate_ac))
imp_at_2 = momentum_rate(E2, impurities)[0]
g2 = 8 * mass * E2 / (hbar**2 * screen2)
imp_formula = (n * e**4 / (16 * pi * np.sqrt(2 * mass) * permittivity**2)
               * (np.log1p(g2) - g2 / (1 + g2)) / E2**1.5)
assert abs(imp_at_2 / imp_formula - 1) < 1e-5
imp_ratio = imp_at_2 / momentum_rate(E2, classical_phonons)[0]


# Nonparabolic band E*(1+alpha*E), acoustic rate following the true DOS
def nonparabolic_lorenz(a):
    speed2 = x * (1 + a * x) / (1 + 2 * a * x) ** 2
    return reduced_lorenz(speed2)


assert abs((nonparabolic_lorenz(1e-5) - 2) / 1e-5 + 12) < 0.1
nonparabolic_L = nonparabolic_lorenz(alpha * kB * T)


# Holes in a mirror-image valence band, fixed donor density n
def two_band(temp):
    Nb = band_density(temp)
    ni2 = Nb**2 * np.exp(-gap / (kB * temp))
    electrons = (n + np.sqrt(n**2 + 4 * ni2)) / 2
    holes = ni2 / electrons
    ye = x - np.log(electrons / Nb)
    yh = -(x - np.log(holes / Nb))
    m0, m1, m2 = (np.sum(w * (electrons * ye**j + holes * yh**j))
                  for j in range(3))
    return m2 / m0 - (m1 / m0) ** 2, holes / electrons


L_two, ratio = two_band(220.0)
two_formula = 2 + ratio / (1 + ratio) ** 2 * (4 + gap / (kB * 220.0)) ** 2
assert abs(L_two / two_formula - 1) < 1e-6
T_holes = brentq(lambda temp: two_band(temp)[0] - 2.02, 100, 300)

neutral_ratio = 2 * n / band_density(T) * np.exp(donor_depth / (kB * T))
heating_field = v_s / mobility


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def percent(value):
    return 100 * (value / 2 - 1)


show("Temperature", T, "K")
show("Effective mass", mass / m_e, "m0")
show("Number of valleys", valleys)
show("Acoustic deformation potential", D / e, "eV")
show("Elastic constant", c_l / 1e9, "GPa")
show("Mass density", density_mass / 1000, "g/cm3")
show("Sound speed", v_s / 1000, "km/s")
show("Electron density", n / 1e6, "cm^-3")
show("Thermal energy kB T", kB * T / e * 1000, "meV")
show("Effective band density", band_density(T) / 1e6, "cm^-3")
show("Reduced chemical potential eta", eta)
show("Mean x", mean_x, fmt=".6f")
show("Mean x^2", mean_x2, fmt=".6f")
show("(kB/e)^2", unit_L, "W ohm/K2", ".5e")
show("2 (kB/e)^2", 2 * unit_L, "W ohm/K2", ".5e")
show("L from direct heat flow", L_direct, "W ohm/K2", ".5e")
show("Mean free path", path_formula * 1e9, "nm")
show("Mobility", mobility * 1e4, "cm2/Vs")
show("Electrical conductivity", sigma / 100, "S/cm")
show("Seebeck coefficient", seebeck * 1000, "mV/K")
show("Electronic heat conductivity", kappa, "W/(m K)")
show("Lattice heat conductivity, rough input", lattice_kappa, "W/(m K)")
show("Electronic/lattice ratio", kappa / lattice_kappa)
show("Reduced L, constant tau", power_L[0.0])
show("Reduced L, tau as E^1.5", power_L[1.5])
show("Reduced coefficient without zero current", zero_field)
show("Reduced L, ellipsoid long axis", ellipsoid_L[0], fmt=".6f")
show("Reduced L, ellipsoid short axis", ellipsoid_L[1], fmt=".6f")
show("Ellipsoid conductivity ratio short/long", sigma_ratio)
show("Reduced L, inelastic operator at s=0.01", L_near_elastic, fmt=".6f")
show("Phonon parameter s in example", s)
show("Bose excess of acoustic rate at 2 kB T", 100 * bose_excess, "%")
show("Shift of L, inelastic acoustic", percent(L_inelastic), "%", ".3g")
show("Shift of L, degeneracy", 100 * degeneracy_shift, "%", ".2e")
show("Density for 1% degeneracy shift", n_one / 1e6, "cm^-3", ".3g")
show("Reduced L at eta=60", L_degenerate)
show("Optical phonon energy", optical_energy / e * 1000, "meV")
show("Optical coupling", optical_coupling / e / 100, "eV/cm")
for temp, value in optical_L.items():
    show(f"Shift of L, optical, {temp} K", percent(value), "%", ".3g")
show("Relative permittivity", permittivity / epsilon_0)
show("Impurity/acoustic rate at 2 kB T", 100 * imp_ratio, "%", ".3g")
show("Shift of L, impurities", percent(impurity_L), "%", ".3g")
show("Nonparabolicity", alpha * e, "1/eV")
show("Shift of L, nonparabolic", percent(nonparabolic_L), "%", ".3g")
show("Donor depth", donor_depth / e * 1000, "meV")
show("Neutral/ionized donors", 100 * neutral_ratio, "%", ".2g")
show("Band gap", gap / e, "eV")
show("Temperature for 1% hole shift", T_holes, "K")
show("Carrier-heating field scale", heating_field / 100, "V/cm", ".3g")
print("finished without a failed check")
```

Running it gives:

```
Temperature: 50 K
Effective mass: 0.2 m0
Number of valleys: 4
Acoustic deformation potential: 10 eV
Elastic constant: 150 GPa
Mass density: 5.3 g/cm3
Sound speed: 5.32 km/s
Electron density: 1e+13 cm^-3
Thermal energy kB T: 4.309 meV
Effective band density: 6.109e+17 cm^-3
Reduced chemical potential eta: -11.02
Mean x: 2.000000
Mean x^2: 6.000000
(kB/e)^2: 7.42584e-09 W ohm/K2
2 (kB/e)^2: 1.48517e-08 W ohm/K2
L from direct heat flow: 1.48517e-08 W ohm/K2
Mean free path: 990.9 nm
Mobility: 7.53e+04 cm2/Vs
Electrical conductivity: 0.1206 S/cm
Seebeck coefficient: -1.122 mV/K
Electronic heat conductivity: 8.959e-06 W/(m K)
Lattice heat conductivity, rough input: 500 W/(m K)
Electronic/lattice ratio: 1.792e-08
Reduced L, constant tau: 2.5
Reduced L, tau as E^1.5: 4
Reduced coefficient without zero current: 171.5
Reduced L, ellipsoid long axis: 2.000000
Reduced L, ellipsoid short axis: 2.000000
Ellipsoid conductivity ratio short/long: 20
Reduced L, inelastic operator at s=0.01: 1.999978
Phonon parameter s in example: 0.1222
Bose excess of acoustic rate at 2 kB T: 0.663 %
Shift of L, inelastic acoustic: -0.166 %
Shift of L, degeneracy: 2.05e-04 %
Density for 1% degeneracy shift: 4.94e+16 cm^-3
Reduced L at eta=60: 3.287
Optical phonon energy: 37 meV
Optical coupling: 5e+08 eV/cm
Shift of L, optical, 50 K: -1.22 %
Shift of L, optical, 100 K: -8.38 %
Shift of L, optical, 300 K: -3.72 %
Relative permittivity: 16
Impurity/acoustic rate at 2 kB T: 1.72 %
Shift of L, impurities: -1.18 %
Nonparabolicity: 0.3 1/eV
Shift of L, nonparabolic: -0.761 %
Donor depth: 10 meV
Neutral/ionized donors: 0.033 %
Band gap: 0.7 eV
Temperature for 1% hole shift: 214.9 K
Carrier-heating field scale: 7.06 V/cm
finished without a failed check
```
